# Widom Insertion and the Excess Chemical Potential of Hard Rods: test program

```python
"""Widom insertion into a one-dimensional fluid of hard rods.

Result under test: a rod dropped at random into an equilibrium fluid of
hard rods overlaps no other rod with probability
    P = (1 - y) exp(-y / (1 - y)),
so the excess chemical potential is mu_ex = -kT ln P.
Symbols: y = density * sigma (packing fraction), sigma = rod length,
N = number of rods, L = ring length, F = L - N sigma (free length),
a = mean gap between rod surfaces, q = (one-dimensional pressure) / kT.
Example: methane in single file in a (6,6) carbon nanotube, rough values.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq

rng = np.random.default_rng(12345)


def insertion(y):
    return (1 - y) * np.exp(-y / (1 - y))


def ring_insertion(n_rods, length, sigma):
    free = length - n_rods * sigma
    return free / length * (1 - sigma / free) ** n_rods


# --- Three rods on a ring: random placement, overlaps checked by pairs ---
def apart(u, v, sigma):
    d = np.abs(u - v)
    return np.minimum(d, 1 - d) >= sigma


small_sigma = 0.15
x = rng.random((1_000_000, 3))
valid = (apart(x[:, 0], x[:, 1], small_sigma)
         & apart(x[:, 0], x[:, 2], small_sigma)
         & apart(x[:, 1], x[:, 2], small_sigma))
x = x[valid]
trial = rng.random(len(x))
accepted = np.ones(len(x), dtype=bool)
for k in range(3):
    accepted &= apart(trial, x[:, k], small_sigma)
ring_mc = accepted.mean()
ring_err = np.sqrt(ring_mc * (1 - ring_mc) / len(x))
ring_formula = ring_insertion(3, 1.0, small_sigma)
assert abs(ring_mc - ring_formula) < 5 * ring_err

# --- Heat-bath simulation: each rod redrawn between its neighbours ---
y = 0.6
n_rods, replicas = 100, 200
ring_length = n_rods / y                 # unit: rod length
gaps = np.full((replicas, n_rods), (1 - y) / y)
room = np.zeros(replicas)
long_gap = np.zeros(replicas)
samples = 0
for step in range(12000):
    gaps = np.roll(gaps, 1, axis=1)      # alternates the rods that move
    pairs = gaps.reshape(replicas, n_rods // 2, 2)
    total = pairs[:, :, 0] + pairs[:, :, 1]
    first = total * rng.random(total.shape)
    pairs[:, :, 0] = first
    pairs[:, :, 1] = total - first
    if step >= 4000 and step % 10 == 0:
        room += np.maximum(gaps - 1, 0).sum(axis=1) / ring_length
        long_gap += (gaps > 1).mean(axis=1)
        samples += 1
room /= samples
long_gap /= samples
sim_p, sim_err = room.mean(), room.std(ddof=1) / np.sqrt(replicas)
sim_gap = long_gap.mean()
gap_err = long_gap.std(ddof=1) / np.sqrt(replicas)
p_100 = ring_insertion(n_rods, ring_length, 1.0)
free_100 = ring_length - n_rods
gap_100 = (1 - 1 / free_100) ** (n_rods - 1)
assert abs(sim_p - p_100) < 5 * sim_err
assert abs(sim_gap - gap_100) < 5 * gap_err
assert sim_err < 0.01 * sim_p

# --- Approach to the infinite system and its leading correction ---
p_bulk = insertion(y)
big = 10000
scaled_shift = big * np.log(ring_insertion(big, big / y, 1.0) / p_bulk)
shift_law = -0.5 * (y / (1 - y)) ** 2
assert abs(scaled_shift - shift_law) < 0.001

# --- Low density: third virial coefficient from its cluster integral ---
m = 400
mid = -1 + (np.arange(m) + 0.5) * 2 / m
overlap = np.abs(mid[:, None] - mid[None, :]) < 1
b3 = 4 * overlap.mean() / 3              # unit: sigma squared
ys = sp.symbols("y", positive=True)
mu_symbol = -sp.log(1 - ys) + ys / (1 - ys)
series = sp.series(mu_symbol, ys, 0, 3).removeO()
c1, c2 = float(series.coeff(ys, 1)), float(series.coeff(ys, 2))
b2 = -0.5 * simpson(-np.ones(201), x=np.linspace(-1, 1, 201))
assert abs(c1 - 2 * b2) < 1e-10
assert abs(c2 - 1.5 * b3) < 0.03         # grid error of the area

# --- Example inputs: rough typical values; lengths in nm ---
temperature = 300.0
sigma = 0.37
well_kelvin = 150.0
wall_sigma, wall_kelvin = 0.36, 65.0
bond = 0.142
mass_u = 16.0
kt = const.k * temperature
kt_mev = kt / const.e * 1e3
kt_kj = const.R * temperature / 1e3
density = y / sigma
mean_gap = 1 / density - sigma
force_pn = kt / (mean_gap * 1e-9) * 1e12
mu_hard = -np.log(p_bulk)


# --- Isobaric road, exact for nearest-neighbour interactions ---
def isobaric(log_omega, rho):
    h = 1e-4

    def mismatch(q):
        slope = (log_omega(q + h) - log_omega(q - h)) / (2 * h)
        return slope + 1 / rho
    q = brentq(mismatch, 0.5, 40.0)
    return -np.log(rho) - log_omega(q), q


def pair_log_omega(boltzmann, start, end=4.0):
    r = np.linspace(start, end, 8001)
    weight = boltzmann(r)

    def log_omega(q):
        near = simpson(weight * np.exp(-q * r), x=r)
        return np.log(near + np.exp(-q * end) / q)
    return log_omega


def lennard_jones(r, length, depth):
    s6 = (length / r) ** 6
    return 4 * depth * (s6 * s6 - s6)


mu_iso, q_iso = isobaric(pair_log_omega(np.ones_like, sigma), density)
assert abs(mu_iso - mu_hard) < 1e-5
assert abs(q_iso * mean_gap - 1) < 1e-5
assert abs(q_iso - density / (1 - y)) < 1e-4

# --- Neglected effect: soft and attractive pair potential ---
depth = well_kelvin / temperature
mu_lj, q_lj = isobaric(pair_log_omega(
    lambda r: np.exp(-lennard_jones(r, sigma, depth)), 0.2), density)
shift_lj = mu_lj - mu_hard
second_neighbour = lennard_jones(2 * sigma, sigma, depth)

# --- Neglected effect: sideways freedom in the tube ---
tube_radius = 6 * 3 * bond / (2 * np.pi)
free_radius = tube_radius - wall_sigma
radii = free_radius * np.sqrt((np.arange(12) + 0.5) / 12)
angles = 2 * np.pi * np.arange(24) / 24
px = np.outer(radii, np.cos(angles)).ravel()
py = np.outer(radii, np.sin(angles)).ravel()
offset2 = (px[:, None] - px) ** 2 + (py[:, None] - py) ** 2
contact = np.sqrt(sigma ** 2 - offset2)
assert 2 * contact.min() > sigma         # only neighbours can touch


def disc_log_omega(q):
    top = np.linalg.eigvalsh(np.exp(-q * contact))[-1]
    return np.log(top / len(px) / q)


mu_disc, q_disc = isobaric(disc_log_omega, density)
shift_disc = mu_disc - mu_hard

# --- Quantum hard rods are free fermions on the free length ---
# Check: two rods on a grid, box for centres 60 steps, rod 20 steps.
box, rod = 60, 20
states = [(i, j) for i in range(1, box) for j in range(i + rod + 1, box)]
index = {s: n for n, s in enumerate(states)}
ham = np.zeros((len(states), len(states)))
for (i, j), n in index.items():
    ham[n, n] = 2.0
    for neighbour in ((i + 1, j), (i, j + 1)):
        if neighbour in index:
            k = index[neighbour]
            ham[n, k] = ham[k, n] = -0.5
levels = np.linalg.eigvalsh(ham)[:3] * 2 * (box - rod) ** 2 / np.pi ** 2
fermion = sorted(i * i + j * j for i in range(1, 6)
                 for j in range(i + 1, 6))[:3]
assert np.allclose(levels, fermion, rtol=0.006)  # grid dispersion

mass = mass_u * const.atomic_mass
wavelength = const.h / np.sqrt(2 * np.pi * mass * kt) * 1e9


def fermi_sum(order, z):
    k = np.arange(1, 200)
    return np.sum((-1.0) ** (k + 1) * z ** k / k ** order)


reduced_density = density / (1 - y)
z = brentq(lambda v: fermi_sum(0.5, v) - reduced_density * wavelength,
           1e-8, 0.8)
q_quantum = fermi_sum(1.5, z) / wavelength
mu_quantum = np.log(z / (density * wavelength)) + q_quantum * sigma
shift_quantum = mu_quantum - mu_hard
extra_length = wavelength / (2 * np.sqrt(2))
y_longer = density * (sigma + extra_length)
shift_longer = -np.log(insertion(y_longer)) - mu_hard
assert abs(shift_quantum - shift_longer) < 0.02  # second-order terms

# --- Neglected effect: corrugation of the carbon wall ---
cell = np.array([(0, 0), (1, 0), (1.5, 3 ** 0.5 / 2), (2.5, 3 ** 0.5 / 2)])
period = np.sqrt(3) * bond
around = (cell[:, 0, None] + 3 * np.arange(6)) * bond / tube_radius
along = cell[:, 1, None] * bond + period * np.arange(-15, 16)
phi = around[:, :, None] + 0 * along[:, None, :]
height = along[:, None, :] + 0 * around[:, :, None]
phi, height = phi.ravel(), height.ravel()


def corrugation(off_axis):
    values = []
    for zpos in np.linspace(0, period, 25):
        r = np.sqrt((tube_radius * np.cos(phi) - off_axis) ** 2
                    + (tube_radius * np.sin(phi)) ** 2
                    + (height - zpos) ** 2)
        values.append(lennard_jones(
            r, wall_sigma, wall_kelvin / temperature).sum())
    return max(values) - min(values)


ripple_axis, ripple_edge = corrugation(0.0), corrugation(free_radius)
assert max(ripple_axis, ripple_edge) < 0.05
assert abs(shift_lj) > max(abs(shift_disc), abs(shift_quantum),
                           ripple_edge, abs(second_neighbour))

# --- Output ---
print(f"3 rods, sigma/L = {small_sigma}: P sampled = {ring_mc:.4f}"
      f" +- {ring_err:.4f}, formula = {ring_formula:.4f}")
print(f"100 rods, y = {y}: P simulated = {sim_p:.5f} +- {sim_err:.5f}")
print(f"100 rods: P from finite-ring formula = {p_100:.5f}")
print(f"100 rods: share of gaps > sigma simulated = {sim_gap:.4f}"
      f" +- {gap_err:.4f}, formula = {gap_100:.4f}")
print(f"N ln(P_N/P) at N = {big}: {scaled_shift:.4f},"
      f" law = {shift_law:.4f}")
print(f"third virial coefficient / sigma^2 = {b3:.3f}")
print("packing y, insertion probability P, mu_ex/kT:")
for yy in (0.1, 0.3, 0.5, 0.6, 0.7, 0.8, 0.9):
    print(f"  {yy:.1f}  {insertion(yy):.4e}  {-np.log(insertion(yy)):.4f}")
print(f"temperature = {temperature:.0f} K, kT = {kt_mev:.3f} meV")
print(f"rod length = {sigma} nm, packing = {y}")
print(f"pair well depth / k = {well_kelvin:.0f} K")
print(f"carbon-methane length = {wall_sigma} nm,"
      f" depth / k = {wall_kelvin:.0f} K")
print(f"carbon bond = {bond} nm, methane mass = {mass_u:.0f} u")
print(f"linear density = {density:.4f} per nm")
print(f"mean gap = {mean_gap:.4f} nm")
print(f"one-dimensional pressure (force) = {force_pn:.2f} pN")
print(f"free-space factor = {1 - y:.4f}")
print(f"gap-length factor = {np.exp(-sigma / mean_gap):.4f}")
print(f"insertion probability = {p_bulk:.5f}")
print(f"-ln(1-y) = {-np.log(1 - y):.4f}, y/(1-y) = {y / (1 - y):.4f}")
print(f"mu_ex/kT = {mu_hard:.4f}, isobaric road = {mu_iso:.4f}")
print(f"mu_ex = {mu_hard * kt_mev:.2f} meV"
      f" = {mu_hard * kt_kj:.3f} kJ/mol")
print("changes of mu_ex/kT from neglected effects:")
print(f"  Lennard-Jones neighbours: {shift_lj:+.3f}"
      f" (mu_ex/kT = {mu_lj:.3f})")
print(f"  sideways freedom: {shift_disc:+.4f}")
print(f"  quantum hard rods (far less for soft pairs): {shift_quantum:+.4f}")
print(f"  quantum, longer-rod estimate: {shift_longer:+.4f}")
print(f"thermal wavelength = {wavelength:.4f} nm,"
      f" extra rod length = {extra_length:.4f} nm")
print(f"tube radius = {tube_radius:.4f} nm,"
      f" free radius for centres = {free_radius:.4f} nm")
print(f"wall corrugation / kT: axis {ripple_axis:.1e},"
      f" edge {ripple_edge:.1e}")
print(f"pair energy at 2 sigma / kT = {second_neighbour:.4f}")
print("two quantum rods, scaled levels: "
      + ", ".join(f"{v:.3f}" for v in levels)
      + "; fermions: " + ", ".join(str(v) for v in fermion))
print("all assertions hold")
```

Running it gives:

```
3 rods, sigma/L = 0.15: P sampled = 0.2119 +- 0.0007, formula = 0.2116
100 rods, y = 0.6: P simulated = 0.08824 +- 0.00005
100 rods: P from finite-ring formula = 0.08824
100 rods: share of gaps > sigma simulated = 0.2241 +- 0.0001, formula = 0.2240
N ln(P_N/P) at N = 10000: -1.1251, law = -1.1250
third virial coefficient / sigma^2 = 0.999
packing y, insertion probability P, mu_ex/kT:
  0.1  8.0536e-01  0.2165
  0.3  4.5601e-01  0.7852
  0.5  1.8394e-01  1.6931
  0.6  8.9252e-02  2.4163
  0.7  2.9092e-02  3.5373
  0.8  3.6631e-03  5.6094
  0.9  1.2341e-05  11.3026
temperature = 300 K, kT = 25.852 meV
rod length = 0.37 nm, packing = 0.6
pair well depth / k = 150 K
carbon-methane length = 0.36 nm, depth / k = 65 K
carbon bond = 0.142 nm, methane mass = 16 u
linear density = 1.6216 per nm
mean gap = 0.2467 nm
one-dimensional pressure (force) = 16.79 pN
free-space factor = 0.4000
gap-length factor = 0.2231
insertion probability = 0.08925
-ln(1-y) = 0.9163, y/(1-y) = 1.5000
mu_ex/kT = 2.4163, isobaric road = 2.4163
mu_ex = 62.47 meV = 6.027 kJ/mol
changes of mu_ex/kT from neglected effects:
  Lennard-Jones neighbours: -0.669 (mu_ex/kT = 1.747)
  sideways freedom: -0.0422
  quantum hard rods (far less for soft pairs): +0.1301
  quantum, longer-rod estimate: +0.1305
thermal wavelength = 0.0252 nm, extra rod length = 0.0089 nm
tube radius = 0.4068 nm, free radius for centres = 0.0468 nm
wall corrugation / kT: axis 1.8e-04, edge 1.6e-03
pair energy at 2 sigma / kT = -0.0308
two quantum rods, scaled levels: 4.991, 9.958, 12.950; fermions: 5, 10, 13
all assertions hold
```
